# The Direct-Tunnelling WKB Exponent of a Trapezoidal Oxide Barrier

Q: A gate oxide under bias has a barrier that is high at one side and low at the other. I have seen its tunnelling exponent written with the oxide voltage in the denominator. That looks wrong to me: at zero voltage the barrier is a plain rectangle, and nothing should diverge. Before we argue, what exactly is the barrier?

A: Let the oxide fill $0<x<t$, with the cathode on the left and the anode on the right. I use Hartree atomic units, so $\hbar$, the free-electron mass and the elementary charge are 1. The electron has a definite energy of motion along $x$. Let $\Phi>0$ be the height of the oxide band edge above that energy at $x=0$. It is therefore not the band offset itself: for the same motion along the interface, an electron arriving with more kinetic energy along $x$ sees a smaller $\Phi$.

Let $U=eV_{\rm ox}$ be the drop of electron potential energy from cathode to anode. With no charge in the oxide the field is uniform, and the barrier above the electron's energy is

$$W(x)=\Phi-\frac{Ux}{t}.$$

For $0<U<\Phi$ this is positive throughout the oxide, and its outline is a trapezoid. Crossing the full thickness under such a barrier is direct tunnelling. I also assume a constant parabolic effective mass $m$ in the oxide, and leave out image-force rounding, traps and scattering.

Q: Why should the answer be an integral over a local decay rate? The barrier changes from point to point, so the wave has no single decay rate.

A: That is an approximation with a condition attached. Inside the oxide Schrödinger's equation reads

$$\psi''=\kappa^2\psi,\qquad \kappa(x)=\sqrt{2mW(x)}.$$

Write $\psi=e^{\sigma}$. Then $\psi''=(\sigma''+\sigma'^2)\psi$, so

$$\sigma''+\sigma'^2=\kappa^2.$$

If $\kappa$ varies slowly, $\sigma''$ is small and $\sigma'\approx\pm\kappa$. For the next correction put $\sigma'=\pm\kappa+\eta$. To first order in slow variation, $\sigma''\approx\pm\kappa'$ and $\sigma'^2\approx\kappa^2\pm2\kappa\eta$. The equation gives $\eta=-\kappa'/(2\kappa)$, which integrates to $-\tfrac12\ln\kappa$. The two WKB solutions are therefore

$$\psi_\pm=\frac{1}{\sqrt{\kappa}}\exp\left(\pm\int_0^x\kappa\,dx'\right).$$

The neglected term was small if $|\kappa'|\ll\kappa^2$. Differentiating $\kappa^2=2m(\Phi-Ux/t)$ gives $2\kappa\kappa'=-2mU/t$, so the condition is

$$\frac{|\kappa'|}{\kappa^2}=\frac{mU}{t\kappa^3}\ll1.$$

For $U>0$ it is most demanding at the anode, where $\kappa$ is smallest.

Across the oxide the decaying amplitude acquires the factor $\exp(-\int_0^t\kappa\,dx)$. A probability contains its square, $e^{-S}$, with

$$S=2\int_0^t\kappa(x)\,dx.$$

Q: Then do the integral, and show me where the voltage enters the denominator.

A: Use $W$ as the variable. From $dW=-(U/t)\,dx$ we have $dx=-(t/U)\,dW$. The limits $x=0$ and $x=t$ become $W=\Phi$ and $W=\Phi-U$. The minus sign reverses the limits:

$$S=\frac{2t\sqrt{2m}}{U}\int_{\Phi-U}^{\Phi}W^{1/2}\,dW.$$

Since the antiderivative of $W^{1/2}$ is $\tfrac23W^{3/2}$,

$$S=\frac{4\sqrt{2m}\,t}{3U}\left[\Phi^{3/2}-(\Phi-U)^{3/2}\right].$$

The denominator came from the change of variable: a small drop spreads a small range of $W$ over the whole thickness. In SI units, replace $\sqrt{2m}$ by $\sqrt{2m}/\hbar$.

Q: So my objection stands. Put $U=0$ and you divide by zero.

A: The bracket vanishes too, so the expression is $0/0$, and the common factor can be removed. Define $a=\sqrt{\Phi}$ and $b=\sqrt{\Phi-U}$. Then $U=a^2-b^2$, and the bracket is $a^3-b^3$. Factor both:

$$\frac{a^3-b^3}{a^2-b^2}
=\frac{(a-b)(a^2+ab+b^2)}{(a-b)(a+b)}
=\frac{a^2+ab+b^2}{a+b}.$$

Hence

$$S=\frac{4\sqrt{2m}\,t}{3}\,\frac{a^2+ab+b^2}{a+b}.$$

As $U\to0$ at fixed $\Phi$, $t$ and $m$, $b\to a$. The last fraction tends to $3a^2/(2a)=3a/2$, and

$$S\to S_0=2t\sqrt{2m\Phi}.$$

This is $2\kappa t$ for a rectangular barrier of height $\Phi$.

The second form also covers $U<0$, when the barrier rises towards the anode and $b>a$. It is symmetric in $a$ and $b$, as it should be: reversing the direction of travel through the same barrier leaves the integral of $\kappa$ unchanged. The rectangular limit is thus reached from both signs of voltage.

Q: Is the second form just tidier, or does it matter in a calculation?

A: It matters at small drops. The first form subtracts two nearly equal numbers and divides the rounding error by $U$. I evaluated it in double precision at five values of $U/\Phi$ between $10^{-12}$ and $7\times10^{-12}$. Compared with a 40-digit evaluation of the integral, its largest relative error was $4\times10^{-5}$. The symmetric form stayed below $10^{-13}$.

Q: Give me a case with numbers. I want to see whether the slope of the barrier matters.

A: Take round model parameters: $\Phi=0.12$ hartree, $U=0.04$ hartree, $m=0.5$ and $t=40$ bohr. Since $2m=1$, the end values of $\kappa$ are $\sqrt{0.12}=0.34641$ and $\sqrt{0.08}=0.28284$ per bohr, numerically equal to $a$ and $b$. The rectangular exponent is

$$S_0=2(40)(0.34641)=27.71,$$

and the trapezoidal one is

$$S=\frac{4(40)}{3}\,
\frac{0.12+(0.34641)(0.28284)+0.08}{0.34641+0.28284}=25.26.$$

The exponent falls by about 9%, but $e^{-S}$ grows by the factor $e^{S_0-S}=11.7$. A modest relative change in a large exponent is a large change in the probability.

Q: That worries me about your limit. How small must the voltage be before I may use the rectangle?

A: It depends on whether you want the exponent or the exponential. Put $u=U/\Phi$ and $s=x/t$ in the defining integral:

$$\frac{S}{S_0}=\int_0^1\sqrt{1-us}\,ds.$$

Expand the root for small $u$:

$$\sqrt{1-us}=1-\frac{us}{2}-\frac{u^2s^2}{8}-\frac{u^3s^3}{16}-\cdots.$$

The integrals of $s$, $s^2$ and $s^3$ are $1/2$, $1/3$ and $1/4$, so

$$\frac{S}{S_0}=1-\frac{u}{4}-\frac{u^2}{24}-\frac{u^3}{64}-\cdots.$$

The linear term has a plain meaning. The mean barrier is lowered by $U/2$, and a square root changes by half the relative change of its argument, which gives $u/4$.

For the example, $u=1/3$. Keeping terms through first, second and third order gives 0.9167, 0.9120 and 0.9115, against 0.9113 from the closed form.

The exponent is close to $S_0$ when $U\ll\Phi$. For the exponential we need the absolute difference

$$S_0-S\approx\frac{S_0U}{4\Phi}$$

to be small compared with 1. The energy drop that multiplies $e^{-S}$ by $e$, at this linear order, is

$$U_e=\frac{4\Phi}{S_0}=\frac{4(0.12)}{27.71}
=0.0173\ \text{hartree}=0.471\ \text{eV}.$$

This corresponds to an oxide voltage of 0.471 V. The stricter condition, for the exponential alone, is $U\ll U_e$, and for a thick barrier $U_e$ is much smaller than $\Phi$. The full transmission also has a factor in front, which depends on $U$ and can require a still smaller drop.

Q: Can I see the approach itself, rather than its leading term?

A: Here are values from numerical quadrature of $2\kappa$, with the other parameters held fixed:

| $U$ (hartree) | $S$ | $S_0-S$ | $S_0U/(4\Phi)$ |
|---|---|---|---|
| 0.0100 | 27.1272 | 0.5856 | 0.5774 |
| 0.0010 | 27.6550 | 0.0578 | 0.0577 |
| 0.0001 | 27.7070 | 0.0058 | 0.0058 |

At $U=0.01$ hartree the exponent is within about 2% of $S_0$, yet $e^{-S}$ is already larger than its rectangular value by $e^{0.5856}\approx1.8$. At $U=0.0001$ hartree that excess is about 0.6%.

Q: Why not skip the trapezoid and use a rectangle of the average height, $\Phi-U/2$?

A: That gives a good estimate with a definite sign of error. The function $\sqrt W$ is concave, so it lies below its tangent at the mean value $\Phi-U/2$. Averaged over the oxide, the linear part of the tangent vanishes, leaving $\sqrt{\Phi-U/2}$. Concavity also puts $\sqrt W$ above the chord joining its end values, whose average is $(a+b)/2$. Multiplying both averages by $2t\sqrt{2m}$ gives

$$t\sqrt{2m}(a+b)\le S\le2t\sqrt{2m(\Phi-U/2)}.$$

Both bounds tend to $S_0$ at $U=0$, which recovers the rectangular limit without evaluating the integral.

In the example the bounds are 25.17 and 25.30, around $S=25.26$. The average-height rectangle overestimates the exponent by 0.042, so its exponential factor is about 4% too small.

Q: Suppose I raise the voltage until $U$ exceeds $\Phi$. Your formula then contains the square root of a negative number.

A: Then the electron leaves the forbidden region inside the oxide, where $W=0$:

$$x_*=\frac{t\Phi}{U}<t.$$

The integral for the exponent must stop there. With the same change of variable, the lower limit in $W$ is now zero:

$$S=\frac{2t\sqrt{2m}}{U}\int_0^\Phi W^{1/2}\,dW
=\frac{4\sqrt{2m}\,\Phi^{3/2}t}{3U}.$$

This is the Fowler–Nordheim exponent. It can be written as $S=\tfrac23S_0\,\Phi/U$. At $U=\Phi$ it equals $2S_0/3$, and the trapezoidal formula gives the same value because $b=0$. For our parameters the joining value is 18.48; at $U=0.15$ hartree the exponent is 14.78. That last drop means a field of about 19 MV/cm, more than silicon dioxide normally withstands, and the joining drop $U=\Phi$ is already about 15 MV/cm at this thickness, so these numbers only illustrate the formula. The main example, $U=0.04$ hartree across 40 bohr, is about 5 MV/cm.

This also answers your first suspicion. The Fowler–Nordheim expression does diverge if $U$ is sent to zero at fixed $t$, but it holds for $U\ge\Phi$ and cannot be used for that limit. In the direct regime the second term in the bracket cancels the divergence.

Q: You keep speaking of $e^{-S}$. Is it the transmission probability?

A: It is the exponential part. To find the factor in front, a model of the electrodes is needed. Take flat leads with mass $m_L$, abrupt interfaces and the same band offset at both. Let $E$ be the incident kinetic energy. The kinetic energy in the anode is then $E+U$, and the velocities are

$$v_1=\sqrt{2E/m_L},\qquad v_2=\sqrt{2(E+U)/m_L}.$$

Define the corresponding oxide quantities $w_1=\kappa(0)/m$ and $w_2=\kappa(t)/m$. At each interface $\psi$ and $\psi'$ divided by the local mass are continuous, which conserves the probability current.

At the cathode let the incident amplitude be 1, the reflected amplitude $r$, and the decaying oxide amplitude $q$. I neglect $\kappa'/(2\kappa)$ beside $\kappa$ in the derivative. I also neglect the wave returned from the anode, which at the cathode is smaller than $q$ by a factor of order $e^{-S}$. Then

$$1+r=q,\qquad iv_1(1-r)=-w_1q.$$

Multiply the first equation by $iv_1$ and add the second:

$$2iv_1=(iv_1-w_1)q,\qquad
|q|^2=\frac{4v_1^2}{v_1^2+w_1^2}.$$

At the anode the decaying wave has amplitude $d$, with

$$|d|^2=|q|^2\frac{\kappa(0)}{\kappa(t)}e^{-S}
=|q|^2\frac{w_1}{w_2}e^{-S}.$$

There the returned wave, of amplitude $g$, must be kept. I again neglect $\kappa'/(2\kappa)$ beside $\kappa$ in the derivative. If $\tau$ is the transmitted amplitude,

$$d+g=\tau,\qquad w_2(g-d)=iv_2\tau.$$

Multiply the first equation by $w_2$ and subtract the second:

$$2w_2d=(w_2-iv_2)\tau,\qquad
|\tau|^2=\frac{4w_2^2|d|^2}{v_2^2+w_2^2}.$$

The transmission is the ratio of outgoing to incident current, $T=(v_2/v_1)|\tau|^2$. Substitution gives

$$T\approx P\,e^{-S},\qquad
P=\frac{16v_1w_1w_2v_2}{(v_1^2+w_1^2)(v_2^2+w_2^2)}.$$

Q: How large is $P$ in the example?

A: Take $m_L=1$ and $E=0.01$ hartree as model values; how $P$ changes with voltage depends strongly on $E$. Then $v_1^2=0.02$, $v_2^2=0.10$, $w_1^2=0.12/0.5^2=0.48$ and $w_2^2=0.08/0.5^2=0.32$. Therefore

$$P=\frac{16\sqrt{(0.02)(0.48)(0.32)(0.10)}}
{(0.50)(0.42)}=1.335.$$

A prefactor above 1 is no contradiction, because the probability is $Pe^{-S}=1.436\times10^{-11}$.

At $U=0$ the same formula gives $T=5.66\times10^{-13}$. The drop of 0.04 hartree thus multiplies $T$ by about 25, the product of a factor 11.7 from the exponent and a factor of about 2.2 from $P$. The anode part of $P$ depends on the ratio $v_2/w_2$ and is largest when that ratio is 1. Here the drop raises $v_2$ and lowers $w_2$, bringing them closer together.

Q: You have dropped several small terms. What happens if the wave equation is solved without WKB?

A: Start at the anode with a purely outgoing wave, $\psi=1$ and $\psi'/m=iv_2$ on the oxide side, and integrate Schrödinger's equation back to the cathode. I used an adaptive Runge–Kutta method. At the cathode the incident amplitude is

$$A=\frac12\left[\psi(0)+\frac{\psi'(0)/m}{iv_1}\right],
\qquad T=\frac{v_2}{v_1|A|^2}.$$

This treats the same model without the slow-variation approximation. The table compares the results; the last column is $mU/(t\kappa^3)$ at the anode.

| $U$ (hartree) | $t$ (bohr) | numerical $T$ | numerical/WKB | slowness |
|---|---|---|---|---|
| 0.00 | 40 | $5.66\times10^{-13}$ | 1.0000 | 0 |
| 0.04 | 20 | $4.38\times10^{-6}$ | 0.9991 | 0.044 |
| 0.04 | 40 | $1.435\times10^{-11}$ | 0.9992 | 0.022 |
| 0.04 | 80 | $1.544\times10^{-22}$ | 0.9995 | 0.011 |
| 0.08 | 40 | $3.01\times10^{-10}$ | 1.0064 | 0.125 |

In the rectangular case $\kappa'=0$, so only the exponentially small returned wave was neglected. In the sloping cases the relative discrepancy is well below the slowness parameter. That is what these cases show, not a general error bound. The rows with $U=0.04$, $t=20$ and $U=0.08$, $t=40$ correspond to about 10 MV/cm, near the breakdown range of silicon dioxide; they test the approximation and are not typical operating points.

Q: What does this say about making the oxide thinner?

A: At fixed $U$, neither $P$ nor the ratio $S/t$ depends on $t$. One decade of transmission therefore corresponds to

$$\Delta t=\frac{t\ln10}{S}=\frac{40\ln10}{25.26}
=3.65\ \text{bohr}=0.193\ \text{nm}.$$

In the rectangular limit the step is 3.32 bohr, or 0.176 nm. Thickening the example oxide by the unrounded step, 3.6468 bohr, reduces the numerically integrated transmission by a factor of 10.00.

The condition of fixed $U$ matters. If the field $F=U/t$ is held fixed instead, then $S=2\int_0^t\sqrt{2m(\Phi-Fx)}\,dx$, and its derivative with respect to thickness is $2\kappa(t)$. Here that is 0.566 per bohr, compared with $S/t=0.631$ per bohr at fixed voltage. Added thickness raises the exponent less at fixed field, because the new layer sits at the low end of the barrier. The prefactor then changes too, since $U$ grows with $t$.

Q: Then I can use $Pe^{-S}$ all the way to $U=\Phi$?

A: No. As $U\to\Phi$, $\kappa(t)\to0$, so $w_2$ and $P$ vanish and the formula predicts no transmission. The wave equation has no such zero. Its coefficients remain finite, so integrating back from the outgoing wave gives a finite incident amplitude $A$, and $T=v_2/(v_1|A|^2)$ is positive.

At $U=0.119$ hartree, just below $\Phi$, the numerical transmission is 2.67 times the WKB value. The slowness parameter at the anode is 47, so the condition for local matching has plainly failed. The exponent stays finite and continuous, but the prefactor needs a treatment that includes the turning point.

Q: And may I read $T$ as the gate leakage of a real transistor?

A: Not by itself. A current also needs the rate at which electrons arrive at each energy and the availability of empty final states. $T$ is the probability for one electron at one energy. A real oxide may also have a rounded barrier, an energy-dependent mass, or traps that offer a path in shorter steps. Trap-assisted leakage, which matters for a degraded oxide, is outside this calculation. The trapezoidal exponent describes the direct path through an oxide without traps, for a barrier without rounding and a constant effective mass.
